# Why half the oxide capacitance limits MOS conductance and trap extraction

## The circuit and its conventions

A metal–oxide–semiconductor (MOS) capacitor is held at a fixed bias while a small voltage with time factor $e^{j\omega t}$ is applied to its gate. All capacitances, conductances and admittances are per unit gate area. The oxide is an ideal capacitance $C_{ox}$. Everything beneath it is a semiconductor admittance $Y_s=G_s+j\omega C_s$ in series with the oxide, and the measured admittance is $Y_m=G_m+j\omega C_m$.

For any admittance $Y=G+j\omega C$, define the complex capacitance

$$c=\frac{Y}{j\omega}=C-j\frac{G}{\omega}.$$

Its real part stores energy and its negative imaginary part measures loss. Elements in series add their impedances $1/(j\omega c)$, so

$$\frac1{c_m}=\frac1{C_{ox}}+\frac1{c_s}. \tag{1}$$

The semiconductor is called passive if $G_s\ge0$ and capacitive if $C_s\ge0$. The claim is that the two conditions together imply

$$\frac{G_m}{\omega}\le\frac{C_{ox}}2 \tag{2}$$

at every frequency and bias. The limit concerns the raw measured conductance. The semiconductor's own loss $G_s/\omega$, often written $G_p/\omega$, has no such limit, and equation (1) can in principle recover it. The difficulty with large trap densities lies in that recovery.

## Where the factor one half comes from

Write $g=G_s/\omega$. Then

$$\frac1{c_s}=\frac1{C_s-jg}=\frac{C_s+jg}{C_s^2+g^2},$$

whose real and imaginary parts are both nonnegative. With $1/c_m=a+jb$, equation (1) therefore gives $a\ge1/C_{ox}$ and $b\ge0$. Inverting,

$$c_m=\frac{a-jb}{a^2+b^2},\qquad \frac{G_m}\omega=\frac b{a^2+b^2}.$$

Since $(a-b)^2\ge0$, we have $a^2+b^2\ge2ab$, and hence

$$\frac{G_m}\omega\le\frac1{2a}\le\frac{C_{ox}}2.$$

Equality requires $b=a=1/C_{ox}$, which means $C_s=0$ and $g=C_{ox}$.

Capacitance and loss are restricted together. Using $C_m=a/(a^2+b^2)$ and $|c_m|^2=1/(a^2+b^2)$,

$$\left|c_m-\frac{C_{ox}}2\right|^2=|c_m|^2-C_{ox}C_m+\frac{C_{ox}^2}4=\frac{1-aC_{ox}}{a^2+b^2}+\frac{C_{ox}^2}4\le\frac{C_{ox}^2}4.$$

In the plane of $C_m$ and $G_m/\omega$, every measurement lies in a half-disc of diameter $C_{ox}$, and the greatest height is its radius.

A depletion capacitance lowers the ceiling. Let $S=C_{ox}+C_s$. Equation (1) can be written

$$c_m=\frac{C_{ox}c_s}{C_{ox}+c_s}=C_{ox}-\frac{C_{ox}^2}{C_{ox}+c_s}, \tag{3}$$

and since $C_{ox}+c_s=S-jg$,

$$\frac{G_m}\omega=C_{ox}^2\,\mathrm{Im}\frac1{S-jg}=\frac{C_{ox}^2\,g}{S^2+g^2}\le\frac{C_{ox}^2}{2S}.$$

The maximum is at $g=S$. If $C_s$ is at least the depletion capacitance $C_D$, the ceiling is $C_{ox}^2/(2A)$, with $A=C_{ox}+C_D$.

The physical reason is voltage division. The semiconductor receives the fraction $C_{ox}/(C_{ox}+c_s)$ of the gate voltage. When $g$ is small, little is dissipated. When $g$ is large, the semiconductor nearly short-circuits itself, and most of the voltage falls across the lossless oxide. The loss is greatest in between.

## Which responses obey the limit

Any network of positive resistors and capacitors is passive and capacitive. Let branch $k$ have voltage $v_k$ and current $i_k=y_kv_k$. In $\sum_kv_k^*i_k$, write each branch voltage as a difference of node potentials. Each internal node then multiplies its net current, which is zero, so only the terminal product $V^*I$ survives. For unit terminal voltage,

$$Y=\sum_k y_k|v_k|^2,\qquad G=\sum_R\frac{|v_R|^2}R\ge0,\qquad B=\omega\sum_C C|v_C|^2\ge0,$$

where $B$ is the imaginary part of $Y$. Adding interface traps, or any other process beneath the oxide with an equivalent circuit of this kind, cannot break the limit. Traps inside the oxide are a different case. They bypass part of it, so the limit rises to half the capacitance of the oxide layer left between them and the gate, which is larger than $C_{ox}/2$. In a test on 4000 random resistor–capacitor networks behind an oxide capacitor, every one obeyed (2); the largest $G_m/(\omega C_{ox})$ was 0.4991.

Passivity alone is insufficient. Replace the semiconductor by a resistor $R$ and inductor $L$ in series, with $\omega L=R=1/(\omega C_{ox})$. The two reactances cancel, the total impedance is $R$, and $G_m/\omega=1/(\omega R)=C_{ox}$, twice the limit.

Imperfections can be sorted by their effect on $a$, the real part of $1/c_m$:

- A series resistance $R$ adds $j\omega R$ to $1/c_m$. This changes $b$ but not $a$, so the limit (2) stands. The lower ceiling $C_{ox}^2/(2A)$ was derived without series resistance and can then be exceeded.
- An oxide with loss tangent $t$ has $c=C_{ox}(1-jt)$ and $\mathrm{Re}(1/c)=1/[C_{ox}(1+t^2)]$. For $t\le1$ the limit becomes $C_{ox}(1+t^2)/2$.
- A series inductance $L$ adds $j\omega(j\omega L)=-\omega^2L$ to $a$. Below resonance the limit becomes $C_{ox}/[2(1-\omega^2LC_{ox})]$.
- A leak bypassing the whole series circuit adds its own $G/\omega$ directly, which is unbounded at low frequency.

## The response of interface traps

Consider traps of uniform density $D_{it}$ per unit energy and area, exchanging electrons with the conduction band only. A level with occupancy $f$ obeys

$$\frac{df}{dt}=k_nn(1-f)-e_nf,$$

where $n$ is the surface electron density, $k_n$ the capture coefficient, taken equal for all levels, and $e_n$ the emission rate. In equilibrium the two terms cancel, so $e_n=k_nn_0(1-f_0)/f_0$. For nondegenerate electrons, a small rise $v$ of surface potential gives $\delta n=n_0qv/kT$. Define $\tau=1/(k_nn_0)$. To first order,

$$j\omega\tau\,\delta f=(1-f_0)\frac{qv}{kT}-\delta f-\frac{1-f_0}{f_0}\delta f=(1-f_0)\frac{qv}{kT}-\frac{\delta f}{f_0},$$

and therefore

$$\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\,\frac{qv}{kT}.$$

The trapped electrons are balanced by positive charge $q\,\delta f$ per trap, so the capacitance is positive. Summing over energy $E$, with $dE=-kT\,df_0/[f_0(1-f_0)]$ for the Fermi function,

$$c_{it}=q^2D_{it}\int_0^1\frac{df_0}{1+j\omega\tau f_0}=q^2D_{it}\frac{\ln(1+jx)}{jx},\qquad x=\omega\tau.$$

Separating the logarithm into modulus and angle gives

$$\frac{c_{it}}{q^2D_{it}}=\frac{\arctan x}x-j\frac{\ln(1+x^2)}{2x}. \tag{4}$$

The loss part peaks at $x=1.98$ with height 0.4024. This result was tested by stepping the nonlinear rate equation through time, with a drive of $0.01\,kT/q$ and $x=0.5$, 1.98 and 8. The simulated $c_{it}/(q^2D_{it})$ agreed with (4) within 0.001.

In this model $c_s=C_D+c_{it}$, and the density follows from the peak of $G_s/\omega$ divided by $0.4024\,q^2$. If the uncorrected $G_m/\omega$ is used instead, the limit (2) forbids any answer above $C_{ox}/(2\times0.4024\,q^2)=1.24\,C_{ox}/q^2$, whatever the true density.

## How the measured peak saturates

A single relaxation, $c_{it}=C_1/(1+jx)$ with $x$ now using its own relaxation time $\tau$, shows the mechanism. Equation (3) becomes

$$c_m=C_{ox}-C_{ox}^2\frac{1+jx}{A+C_1+jAx}.$$

Multiplying numerator and denominator by $A+C_1-jAx$, the imaginary part of the numerator is $x(A+C_1)-Ax=C_1x$. Hence

$$\frac{G_m}\omega=\frac{C_{ox}^2C_1x}{(A+C_1)^2+A^2x^2}.$$

The maximum is where $Ax=A+C_1$, and its height is

$$\left(\frac{G_m}\omega\right)_{\max}=\frac{C_{ox}^2}{2A}\,\frac{C_1}{A+C_1}.$$

For small $C_1$ the peak is proportional to $C_1$. For large $C_1$ it approaches the ceiling. The logarithmic sensitivity $d\ln(\text{peak})/d\ln C_1=A/(A+C_1)$ falls to zero, while the peak moves up in frequency by the factor $1+C_1/A$. That shift does not restore the lost information unless $\tau$ is known. For $C_1\gg A$, near the peak,

$$c_m\simeq C_{ox}-C_{ox}^2\frac{jx/C_1}{1+jAx/C_1},$$

which contains $\tau$ and $C_1$ only through $\tau/C_1$. Doubling both leaves the leading-order spectrum unchanged.

The trap continuum saturates more slowly. Write $c_{it}=rAe^{-j\phi}$. From (3),

$$\frac{G_m}\omega=\frac{C_{ox}^2}A\,\mathrm{Im}\frac1{1+re^{-j\phi}}=\frac{C_{ox}^2}A\,\frac{r\sin\phi}{1+2r\cos\phi+r^2}.$$

Because $1+r^2\ge2r$, the last fraction is at most $\sin\phi/[2(1+\cos\phi)]=\tfrac12\tan(\phi/2)$, with equality at $r=1$. At the frequency where $|c_{it}|=A$, the signal is therefore the ceiling times $\tan(\phi/2)$. Equation (4) gives

$$\tan\phi=\frac{\ln(1+x^2)}{2\arctan x}\simeq\frac2\pi\ln x\qquad(x\gg1).$$

A large density pushes the point $|c_{it}|=A$ to large $x$, where $\phi$ approaches $90^\circ$ logarithmically. With $\delta=\pi/2-\phi\simeq\pi/(2\ln x)$, we have $\tan(\phi/2)\simeq1-\delta$. The shortfall from the ceiling thus decreases only as $1/\ln x$. The cause is the spread of relaxation times $f_0\tau$: at any frequency some levels still follow the voltage in phase and add capacitance. For $q^2D_{it}/A=10$, $10^3$ and $10^5$, the peak is 0.672, 0.843 and 0.895 of the ceiling. A measured peak well below $C_{ox}/2$ is therefore no proof of a small trap density. The logarithmic law assumes a continuum without a band edge. If the levels end 0.28 eV above the Fermi level, at 300 K, the last two values become 0.86 and 0.996, because the fastest levels are missing.

## Correction for the oxide and its price

Solving (1) for the semiconductor gives $c_s=C_{ox}c_m/(C_{ox}-c_m)$. Put $c_m=C_m-j\gamma$, with $\gamma=G_m/\omega$, and multiply above and below by $C_{ox}-C_m-j\gamma$. The imaginary part of $(C_m-j\gamma)(C_{ox}-C_m-j\gamma)$ is $-\gamma C_{ox}$, so

$$\frac{G_s}\omega=\frac{C_{ox}^2\,\gamma}{\gamma^2+(C_{ox}-C_m)^2}.$$

With perfect data this recovers any density. When $|c_s|\gg C_{ox}$, however, $c_m$ is close to $C_{ox}$ and the denominator is a small difference. Differentiating $\ln c_s=\ln C_{ox}+\ln c_m-\ln(C_{ox}-c_m)$ at fixed $C_{ox}$,

$$\frac{\partial\ln c_s}{\partial\ln c_m}=1+\frac{c_m}{C_{ox}-c_m}=1+\frac{c_s}{C_{ox}}. \tag{5}$$

At fixed $c_m$ the derivative with respect to $\ln C_{ox}$ is $1-C_{ox}/(C_{ox}-c_m)=-c_s/C_{ox}$. A small fractional error $\epsilon$ in $C_{ox}$ thus changes $c_s$ by $-\epsilon c_s^2/C_{ox}$. Since $-\mathrm{Im}\,c_s^2=2C_sg$, the extracted loss changes by the fraction

$$\frac{\delta g}g=-\frac{2C_s}{C_{ox}}\,\epsilon. \tag{6}$$

For larger errors, suppose that the value $C_{ox}'$ is used. Then

$$\frac1{c_s'}=\frac1{c_m}-\frac1{C_{ox}'}=\frac1{c_s}+\eta,\qquad \eta=\frac1{C_{ox}}-\frac1{C_{ox}'}.$$

If $C_{ox}'$ is too large, $\eta$ is positive and acts as a fictitious series capacitor $1/\eta$. The argument that led to (2) applies again, and the corrected loss cannot exceed $1/(2\eta)$. If $C_{ox}'$ is too small, $\eta$ is negative. The imaginary part of $1/c_s$ is unchanged and its real part is reduced by $|\eta|$, so the extracted loss is inflated as long as $|\eta|<2\,\mathrm{Re}(1/c_s)$; for still larger $|\eta|$ it is too small. Once $\mathrm{Re}(1/c_s)<|\eta|$ the extracted capacitance is negative.

## Numbers for a 5 nm oxide

Take an oxide 5 nm thick with relative permittivity 9, a semiconductor with relative permittivity 13.9 and depletion width 60 nm, and $\tau=5$ µs at 300 K. With $\varepsilon_0$ the vacuum permittivity,

$$C_{ox}=\frac{9\,\varepsilon_0}{5\ \mathrm{nm}}=1.594\ \mathrm{\mu F/cm^2},\qquad C_D=\frac{13.9\,\varepsilon_0}{60\ \mathrm{nm}}=0.205\ \mathrm{\mu F/cm^2}.$$

The general limit is $1.594/2=0.797$ µF/cm², and the ceiling with depletion is $1.594^2/(2\times1.799)=0.706$ µF/cm². The trap capacitance $q^2D_{it}$ equals $C_{ox}$ at $D_{it}=9.9\times10^{12}$ eV⁻¹cm⁻². No uncorrected density can exceed $1.24\times10^{13}$ eV⁻¹cm⁻². In the table only $D_{it}$ changes; the last column is $d\ln(\text{peak})/d\ln D_{it}$.

| True $D_{it}$ (eV⁻¹cm⁻²) | Peak $G_m/\omega$ (µF/cm²) | Peak at (kHz) | Uncorrected $D_{it}$ | Sensitivity |
|---|---|---|---|---|
| $10^{12}$ | 0.046 | 70 | $7.1\times10^{11}$ | 0.91 |
| $10^{13}$ | 0.252 | 144 | $3.9\times10^{12}$ | 0.49 |
| $10^{14}$ | 0.468 | 1370 | $7.3\times10^{12}$ | 0.12 |
| $10^{15}$ | 0.554 | 19 800 | $8.6\times10^{12}$ | 0.04 |

The last tenfold increase in density raises the peak by 18%. The two highest densities also put the peak above 1 MHz.

Correction removes the bias but amplifies errors. At $x=1.98$ the gain $|1+c_s/C_{ox}|$ from (5) is 1.2, 1.7, 7.9 and 70 down the table. This is the gain for the complex $c_s$. The density depends on the loss part $g$ alone, and an error in $c_s$ of unfavourable phase falls entirely on $g$, which multiplies the gain by $|c_s|/g$. The fractional error of the density can therefore reach 5.5, 3.4, 14 and 120 times that of $c_m$. The first value exceeds the second because at $10^{12}$ the loss is small beside $C_D$. For $D_{it}=10^{14}$ eV⁻¹cm⁻², $q^2D_{it}=16.02$ µF/cm² and (4) gives $C_s=0.205+16.02\times0.557=9.13$ µF/cm². By (6), a 1% error in $C_{ox}$ should shift the density by about $2\times9.13/1.594=11\%$. The full extraction gives $1.13\times10^{14}$ when $C_{ox}$ is 1% low and $0.90\times10^{14}$ when it is 1% high. With 5% errors the results are $2.36\times10^{14}$ and $0.64\times10^{14}$. At $10^{13}$ the same 5% errors give only $1.08\times10^{13}$ and $0.94\times10^{13}$.

The second ceiling is also visible. With $C_{ox}$ overestimated by 5%, $1/(2\eta)=10.5\,C_{ox}$, which caps the corrected density at $2.6\times10^{14}$ eV⁻¹cm⁻². A true density of $10^{16}$ is then reported as $2.0\times10^{14}$.

## Comparison with a real interface

These parameters are rough values for n-type InGaAs under alumina, with doping $10^{17}$ cm⁻³. Densities of roughly $10^{12}$ to $10^{13}$ eV⁻¹cm⁻² are realistic there; the two highest table entries are far from typical and serve to expose the limit. One assumption that can fail is that $C_{ox}$ is known. If it is read from the accumulation capacitance, the low conduction-band mass matters. The density of states of one parabolic, degenerate subband with mass 0.043 of the free-electron mass by itself contributes 2.88 µF/cm² in series, giving 1.03 µF/cm², 36% below $C_{ox}$. The electrons also sit at some distance from the interface, which lowers the capacitance further: with a self-consistent electron distribution in a parabolic band and an impenetrable oxide wall, the total is about 45 to 54% below $C_{ox}$ for 4 down to $1\times10^{12}$ electrons per cm². The real band is not parabolic at these energies; a nonparabolicity coefficient of 1.24 eV⁻¹ raises the density of states and changes the range to about 41 to 53%. Letting the wavefunction penetrate the oxide (barrier about 2.3 eV, oxide mass about 0.25) lowers both ranges by a further 3 to 5 percentage points. Used as the oxide value, the simple estimate of 1.03 µF/cm² turns a true $10^{12}$ into $1.2\times10^{12}$ and a true $10^{13}$ into $3.2\times10^{13}$ eV⁻¹cm⁻². This leaves out the capacitance of the traps themselves in accumulation. If traps of the same density respond fully there, the second result becomes $1.9\times10^{13}$. With the lower self-consistent values the error is larger: the nonparabolic hard-wall capacitances, 0.93 and 0.75 µF/cm², used without trap response, turn a true $10^{13}$ into about $6\times10^{13}$, and with 0.75 µF/cm² the extracted capacitance at the peak is negative. Gaussian surface-potential fluctuations with a standard deviation of 50 mV act the other way: they lower the peak factor from 0.402 to 0.242, so ignoring them makes the density 40% too low.

Other effects are smaller or of a different kind. A 50 Ω series resistance with a gate area of $10^{-4}$ cm² gives the bare oxide a false $G/\omega$ of $0.05\,C_{ox}$, or 0.08 µF/cm², at 1 MHz. That figure is an upper estimate for accumulation, because it treats the semiconductor as a short circuit; with the 2.88 µF/cm² above in series it falls to 0.03 µF/cm². At the depletion bias of the table the total capacitance is much smaller, and for $10^{12}$ the false part is only about 0.001 µF/cm² at 1 MHz. The limit holds in both cases. An oxide leak of $10^{-4}$ S/cm² at 1 kHz raises the limit by 0.01%, and a 100 nH lead at 1 MHz by 0.06%. The surface hole density is 4% of the electron density, so exchange with the valence band is a modest omission if the capture coefficients are similar. Finally, sweeping 0.3 eV of traps at $10^{14}$ eV⁻¹cm⁻² changes the oxide field by 6 MV/cm, of the order of breakdown fields in thin alumina. At such densities the gate may be unable to scan the gap even if the conductance could be inverted.

A thinner oxide raises $C_{ox}$ and so reduces $|c_s|/C_{ox}$, provided that leakage stays small and $C_{ox}$ is determined independently. This weakens the effect of a given fractional error in $C_{ox}$, but not that of a given error in oxide thickness: $\eta$ is proportional to the thickness error alone, so the extracted density is wrong by the same amount for a thin oxide as for a thick one. For this example, keeping $q^2D_{it}$ below about $C_{ox}$ holds the gain for $c_s$ at $x=1.98$ below 2. The density itself can still be wrong by a larger factor: up to 3.4 times the fractional error of $c_m$ at $q^2D_{it}=C_{ox}$, about 3.2 near $5\times10^{12}$ eV⁻¹cm⁻², and more than 3.4 below about $3\times10^{12}$, where the loss is a small part of $c_s$. Most of the values quoted here are in the numerical output.

## Values computed for the example and the checks

```
largest Gm/(w Cox) in random RC networks: 0.4991
Gm/(w Cox), inductive counterexample: 1.000
trap peak: w tau = 1.980, height/(q^2 Dit) = 0.4024
continuum, Cit/(Cox+CD) = 1e+01: peak/ceiling = 0.672
continuum, Cit/(Cox+CD) = 1e+03: peak/ceiling = 0.843
continuum, Cit/(Cox+CD) = 1e+05: peak/ceiling = 0.895
inputs: T 300 K, oxide 5 nm, k_ox 9.0, k_s 13.9
inputs: depletion 60 nm, doping 1e+17 cm^-3, tau 5 us
Cox = 1.5938, CD = 0.2051 uF/cm2
Cox/2 = 0.7969, ceiling with CD = 0.7060 uF/cm2
Dit at which q^2 Dit = Cox: 9.947e+12 /(eV cm2)
largest uncorrected Dit (from Cox/2): 1.236e+13 /(eV cm2)
corrected peak frequency: 63.0 kHz
Dit 1e+12 /(eV cm2): q^2 Dit = 0.160 uF/cm2
  measured peak 0.0460 uF/cm2 at 69.9 kHz, peak/ceiling 0.065
  uncorrected Dit 7.138e+11 /(eV cm2), dln(peak)/dln(Dit) 0.909
  error gain |1+cs/Cox| 1.19, |cs/Cox| 0.19 at w tau 1.98
  Dit if Cox off -5,-1,+1,+5 %: 1.020e+12, 1.004e+12, 9.964e+11, 9.826e+11 /(eV cm2)
Dit 1e+13 /(eV cm2): q^2 Dit = 1.602 uF/cm2
  measured peak 0.2515 uF/cm2 at 143.6 kHz, peak/ceiling 0.356
  uncorrected Dit 3.901e+12 /(eV cm2), dln(peak)/dln(Dit) 0.493
  error gain |1+cs/Cox| 1.74, |cs/Cox| 0.80 at w tau 1.98
  Dit if Cox off -5,-1,+1,+5 %: 1.077e+13, 1.014e+13, 9.865e+12, 9.380e+12 /(eV cm2)
Dit 1e+14 /(eV cm2): q^2 Dit = 16.022 uF/cm2
  measured peak 0.4680 uF/cm2 at 1367.7 kHz, peak/ceiling 0.663
  uncorrected Dit 7.259e+12 /(eV cm2), dln(peak)/dln(Dit) 0.123
  error gain |1+cs/Cox| 7.85, |cs/Cox| 7.01 at w tau 1.98
  Dit if Cox off -5,-1,+1,+5 %: 2.364e+14, 1.130e+14, 8.976e+13, 6.423e+13 /(eV cm2)
Dit 1e+15 /(eV cm2): q^2 Dit = 160.218 uF/cm2
  measured peak 0.5539 uF/cm2 at 19794.5 kHz, peak/ceiling 0.784
  uncorrected Dit 8.591e+12 /(eV cm2), dln(peak)/dln(Dit) 0.043
  error gain |1+cs/Cox| 70.00, |cs/Cox| 69.19 at w tau 1.98
Cox +5 %: cap on corrected Dit 2.596e+14, found for true 1e16: 1.963e+14 /(eV cm2)
50 mV potential fluctuations: height/(q^2 Dit) = 0.2418
one-subband capacitance (mass 0.043): 2.878 uF/cm2
accumulation capacitance 1.026 uF/cm2, 35.6 % below Cox
  Dit if this is taken as Cox: true 1e12 -> 1.242e+12, true 1e13 -> 3.203e+13
50 ohm, area 1e-4 cm2, 1 MHz: false G/(w Cox) = 0.0499
oxide leak 1e-4 S/cm2, 1 kHz: loss tangent 0.0100, ceiling rise 0.0100 %
100 nH lead, 1 MHz: ceiling rise 0.063 %
band bending 0.260 V, surface electrons 4.26e+12 cm^-3, holes/electrons 0.036
implied capture cross-section 8.3e-16 cm2, bulk doping/Nc 0.45
oxide field change to sweep 0.3 eV at Dit 1e14: 6.03 MV/cm
```
